**Six-jump cycles in B2 compounds: limits on the tracer diffusivity ratio**

For equal path rates and no correlation between cycles, the program tests $D_A/D_B=(1+2y)/(2+y)$, which lies between 1/2 and 2. Here $D_A$ and $D_B$ are the tracer diffusivities, and $y$ is the path rate of a β vacancy divided by that of an α vacancy. The program enumerates all vacancy walks of up to six jumps and asserts that 96 restore the order with atoms displaced, that no shorter walk does, and that all 96 pass through the same sequence of bond counts. It also asserts, for random path rates, that a single α vacancy respects the limit 1/2 exactly when the [110] path is at least as fast as the straight [100] path. A first-passage calculation with labelled atoms is asserted to agree with the low-temperature rate law within 2% at 400 K, where it gives a ratio of 0.4994 for an α vacancy. The example at 800 K gives $D_A/D_B=0.79$. Correlations between cycles shift the limits to 0.498 and 2.009, while a straight-cycle saddle lowered by 0.05 eV moves the α-vacancy ratio to 0.43.

## Program and output

```python
"""Six-jump vacancy cycles in an ordered stoichiometric B2 compound AB.
Result under test: with equal rates for all cycle paths of a vacancy and no
correlation between cycles, D_A/D_B = (1+2y)/(2+y), between 1/2 and 2, where
y = (path rate of a beta vacancy)/(path rate of an alpha vacancy).
Coordinates are in units of a/2: alpha sites all even, beta sites all odd.
'own' = species of the vacancy's sublattice, 'other' = the second species.
u = excess energy of a like nearest-neighbour bond; saddle energy = mean of
the two end energies + Q of the moving species.
A configuration is (vacancy site, {site: original site of the atom there}).
"""
from itertools import product
from collections import Counter
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix, diags, identity
from scipy.sparse.linalg import cg, spsolve

NEIGH = list(product((-1, 1), repeat=3))
ORIGIN = (0, 0, 0)


def add(p, q):
    return (p[0] + q[0], p[1] + q[1], p[2] + q[2])


def sub(p, q):
    return (p[0] - q[0], p[1] - q[1], p[2] - q[2])


def jump(vac, moved, site):
    """Atom at 'site' jumps into the vacancy."""
    new = dict(moved)
    origin = new.pop(site, site)
    if origin != vac:
        new[vac] = origin
    return new


def ordered(moved):
    return all((s[0] - o[0]) % 2 == 0 for s, o in moved.items())


def like_bonds(vac, moved):
    """Numbers of own-own and other-other nearest-neighbour bonds."""
    count = [0, 0]
    for s, o in moved.items():
        if (s[0] - o[0]) % 2:
            kind = o[0] % 2
            for n in NEIGH:
                t = add(s, n)
                if t != vac and moved.get(t, t)[0] % 2 == kind:
                    count[kind] += 1
    return tuple(count)


def squares(moved):
    """Summed squared displacements (a^2) of own and other atoms."""
    total = [0.0, 0.0]
    for s, o in moved.items():
        total[o[0] % 2] += sum(c * c for c in sub(s, o)) / 4
    return total


# ---- enumerate every vacancy walk of up to six jumps -----------------------
found = {n: [] for n in range(1, 7)}


def walk(vac, moved, path):
    for n in NEIGH:
        site = add(vac, n)
        new = jump(vac, moved, site)
        new_path = path + (site,)
        if new and ordered(new):
            found[len(new_path)].append((site, new, new_path))
        if len(new_path) < 6:
            walk(site, new, new_path)


walk(ORIGIN, {}, ())
assert all(not found[n] for n in range(1, 6))   # six is the shortest length
cycles = found[6]
assert len(cycles) == 96

types = Counter()
cycle_kind = []
profiles = set()
for end, moved, path in cycles:
    own = [sum(c * c for c in sub(s, o)) // 4 for s, o in moved.items()
           if o[0] % 2 == 0]
    other = [sum(c * c for c in sub(s, o)) // 4 for s, o in moved.items()
             if o[0] % 2 == 1]
    assert len(own) == 1 and len(other) == 2 and other[0] == other[1]
    kind = (own[0], other[0])
    types[kind] += 1
    cycle_kind.append(kind)
    vac, state, profile = ORIGIN, {}, [(0, 0)]
    for site in path:
        state = jump(vac, state, site)
        vac = site
        profile.append(like_bonds(vac, state))
    profiles.add(tuple(profile))
assert types == Counter({(2, 1): 24, (1, 2): 24, (1, 1): 48})
assert len(profiles) == 1                        # same energies on every ring
levels = [sum(p) for p in next(iter(profiles))]
assert levels == levels[::-1] and max(levels) == levels[3]
saddle_bonds = (levels[2] + levels[3]) / 2
sum_own = sum(squares(m)[0] for _, m, _ in cycles)
sum_other = sum(squares(m)[1] for _, m, _ in cycles)
assert abs(sum_own / sum_other - 0.5) < 1e-12


def one_vacancy_ratio(rate):
    """own/other ratio with a separate path rate for each cycle type."""
    top = bottom = 0.0
    for (_, moved, _), kind in zip(cycles, cycle_kind):
        s = squares(moved)
        top += rate[kind] * s[0]
        bottom += rate[kind] * s[1]
    return top / bottom


rng = np.random.default_rng(4)
for _ in range(200):
    w110, wstr, wbent = rng.uniform(0.01, 1, 3)
    r = one_vacancy_ratio({(2, 1): w110, (1, 2): wstr, (1, 1): wbent})
    formula = (2*w110 + wstr + 2*wbent) / (2*w110 + 4*wstr + 4*wbent)
    assert abs(r - formula) < 1e-12
    assert (r >= 0.5) == (w110 >= wstr) and 0.25 < r < 1
only_straight = one_vacancy_ratio({(2, 1): 0, (1, 2): 1, (1, 1): 0})
only_110 = one_vacancy_ratio({(2, 1): 1, (1, 2): 0, (1, 1): 0})


# ---- first passage between ordered states, with branching and long loops ---
# max_bonds leaves out walks through costlier configurations. In the worked
# example the alpha-vacancy ratio and displacement sums depend on this cap.
def build_network(max_depth, max_bonds=20):
    first = (1, 1, 1)
    start = jump(ORIGIN, {}, first)
    index = {(first, frozenset(start.items())): 0}
    nodes = [(first, start, sum(like_bonds(first, start)), 0)]
    edges = []
    i = 0
    while i < len(nodes):
        vac, moved, energy, depth = nodes[i]
        for n in NEIGH:
            site = add(vac, n)
            mover = moved.get(site, site)[0] % 2
            new = jump(vac, moved, site)
            if ordered(new):
                s = squares(new)
                edges.append((i, -1, mover, -energy, s[0], s[1]))
                continue
            key = (site, frozenset(new.items()))
            j = index.get(key)
            if j is None:
                e_new = sum(like_bonds(site, new))
                if depth == max_depth or e_new > max_bonds:
                    continue
                j = len(nodes)
                index[key] = j
                nodes.append((site, new, e_new, depth + 1))
            edges.append((i, j, mover, nodes[j][2] - energy, 0.0, 0.0))
        i += 1
    return len(nodes), np.array(edges, float)


def passage_sums(network, kT, u, q_own, q_other):
    """Squared-displacement rates (a^2 x attempt frequency) per vacancy."""
    size, e = network
    src, dst = e[:, 0].astype(int), e[:, 1].astype(int)
    barrier = np.where(e[:, 2] == 0, q_own, q_other) + e[:, 3] * u / 2
    assert barrier.min() > 0
    k = np.exp(-barrier / kT)
    p = k / np.bincount(src, k, size)[src]
    inside = dst >= 0
    P = coo_matrix((p[inside], (src[inside], dst[inside])), (size, size))
    M = (identity(size) - P).tocsc()
    k_first = np.exp(-(q_other + levels[1] * u / 2) / kT)
    return [8 * k_first * spsolve(M, np.bincount(src, p * e[:, c], size))[0]
            for c in (4, 5)]


# ---- tracer correlation between successive cycles --------------------------
def correlation_in_box(moves, parity, L):
    """Tracer correlation factor, one vacancy in a periodic box of L^3 cells."""
    pts = 2 * np.array(list(product(range(L), repeat=3))) + parity

    def flat(p):
        c = ((np.asarray(p) - parity) // 2) % L
        return (c[..., 0] * L + c[..., 1]) * L + c[..., 2]

    N = L**3
    keep = np.arange(N)
    if parity == 0:
        keep = keep[keep != 0]       # tracer and vacancy cannot coincide
    src, dst, dx = [], [], []
    for d, moved in moves:
        delta = np.zeros((N, 3), int)
        for s, o in moved.items():
            if o[0] % 2 == parity:
                delta[flat(o)] = sub(s, o)
        target = flat(pts + delta - np.array(d))
        src.append(keep)
        dst.append(target[keep])
        dx.append(delta[keep, 0])
    src, dst, dx = map(np.concatenate, (src, dst, dx))
    W = coo_matrix((np.ones(len(src)), (src, dst)), (N, N)).tocsr()
    assert abs(W - W.T).sum() == 0   # detailed balance
    A = diags(np.bincount(src, minlength=N).astype(float)) - W
    g, info = cg(A, np.bincount(src, dx, N))
    assert info == 0
    return np.sum((dx + g[dst] - g[src])**2) / np.sum(dx**2)


def correlation(moves, parity, L1=10, L2=14):
    f1 = correlation_in_box(moves, parity, L1)
    f2 = correlation_in_box(moves, parity, L2)
    return (f2 * L2**3 - f1 * L1**3) / (L2**3 - L1**3)


simple = []
for axis in range(3):
    for sign in (-2, 2):
        d = tuple(sign if c == axis else 0 for c in range(3))
        simple.append((d, {ORIGIN: d}))
f_simple = correlation(simple, 0)
assert abs(f_simple - 0.6531) < 1e-3   # known simple cubic vacancy value
moves = [(end, moved) for end, moved, _ in cycles]
f_own = correlation(moves, 0)
f_other = correlation(moves, 1)
assert 0 < f_own < 1 and 0 < f_other < 1

# ---- worked example --------------------------------------------------------
kB = const.k / const.e
a_nm, T, u, QA, QB = 0.33, 800.0, 0.05, 0.50, 0.45
nu, c_vac = 1e13, 1e-5
kT = kB * T


def path_rate(q_other, kT):
    return 0.5 * np.exp(-(q_other + saddle_bonds * u) / kT)


network = build_network(9)
T_low = 400.0
for q_own, q_other in ((QA, QB), (QB, QA)):
    s = passage_sums(network, kB * T_low, u, q_own, q_other)
    law = path_rate(q_other, kB * T_low)
    # remaining difference: recrossing, of order exp(-0.2 eV/kT)
    assert abs(s[0] / (sum_own * law) - 1) < 0.02
    assert abs(s[1] / (sum_other * law) - 1) < 0.02
    assert abs(s[0] / s[1] - 0.5) < 0.01
    if q_own == QA:
        low_ratio = s[0] / s[1]

w_alpha, w_beta = nu * path_rate(QB, kT), nu * path_rate(QA, kT)
a_cm = a_nm * 1e-7
D_A = a_cm**2 * c_vac * (sum_own * w_alpha + sum_other * w_beta) / 6
D_B = a_cm**2 * c_vac * (sum_other * w_alpha + sum_own * w_beta) / 6
y = w_beta / w_alpha
ratio = D_A / D_B
assert abs(ratio - (1 + 2*y) / (2 + y)) < 1e-12 and 0.5 < ratio < 2

full_alpha = passage_sums(network, kT, u, QA, QB)
full_beta = passage_sums(network, kT, u, QB, QA)
short_alpha = passage_sums(build_network(7), kT, u, QA, QB)
assert np.allclose(short_alpha, full_alpha, rtol=0.01)
full_ratio = (full_alpha[0] + full_beta[1]) / (full_alpha[1] + full_beta[0])
corr_ratio = ((f_own + 2 * f_other * y) / (2 * f_other + f_own * y))

far_site, far_vac = (21, 21, 21), (60, 60, 60)
pair_bonds = sum(like_bonds(far_vac, {ORIGIN: far_site, far_site: ORIGIN}))
antisite = np.exp(-pair_bonds * u / (2 * kT))
shift = 0.05
boost = np.exp(shift / kT)
shifted = one_vacancy_ratio({(2, 1): 1, (1, 2): boost, (1, 1): 1})

print("six-jump paths per vacancy:", len(cycles))
print("paths [110], straight [100], bent [100]:",
      types[(2, 1)], types[(1, 2)], types[(1, 1)])
print("like bonds after 0..6 jumps:", levels)
print("like bonds at the highest saddle (mean of ends):", saddle_bonds)
print(f"sum of squared displacements, own species: {sum_own:.0f} a^2")
print(f"sum of squared displacements, other species: {sum_other:.0f} a^2")
print(f"alpha vacancy, D_A/D_B, equal path rates: {sum_own/sum_other:.3f}")
print(f"alpha vacancy, D_A/D_B, straight [100] only: {only_straight:.3f}")
print(f"alpha vacancy, D_A/D_B, [110] only: {only_110:.3f}")
print(f"first-passage D_A/D_B, alpha vacancy, {T_low:.0f} K: {low_ratio:.4f}")
print(f"lattice parameter: {a_nm} nm")
print(f"temperature: {T:.0f} K")
print(f"kT: {kT:.5f} eV")
print(f"like-bond energy u: {u} eV")
print(f"Q_A, Q_B: {QA:.2f}, {QB:.2f} eV")
print(f"attempt frequency: {nu/1e12:.0f} THz")
print(f"vacancy site fraction, each sublattice: {c_vac:.0e}")
print(f"highest saddle, alpha vacancy: {QB + saddle_bonds*u:.3f} eV")
print(f"highest saddle, beta vacancy: {QA + saddle_bonds*u:.3f} eV")
print(f"path rate, alpha vacancy: {w_alpha:.3e} 1/s")
print(f"path rate, beta vacancy: {w_beta:.3e} 1/s")
print(f"rate ratio y: {y:.4f}")
print(f"D_A: {D_A:.3e} cm^2/s")
print(f"D_B: {D_B:.3e} cm^2/s")
print(f"D_A/D_B: {ratio:.4f}")
print(f"check, simple cubic correlation factor: {f_simple:.4f}")
print(f"correlation factor, own species: {f_own:.4f}")
print(f"correlation factor, other species: {f_other:.4f}")
print(f"lower limit with correlations: {0.5*f_own/f_other:.4f}")
print(f"upper limit with correlations: {2*f_other/f_own:.4f}")
print(f"example D_A/D_B with correlations: {corr_ratio:.4f}")
print(f"alpha-vacancy ratio with branching, like bonds capped, {T:.0f} K: "
      f"{full_alpha[0]/full_alpha[1]:.4f}")
print(f"A displacement sum, branching (like bonds capped)/simple law, alpha vacancy: "
      f"{full_alpha[0]*nu/(sum_own*w_alpha):.4f}")
print(f"B displacement sum, branching (like bonds capped)/simple law, alpha vacancy: "
      f"{full_alpha[1]*nu/(sum_other*w_alpha):.4f}")
print(f"example D_A/D_B with branching, like bonds capped: {full_ratio:.4f}")
print(f"like bonds of a separated antisite pair: {pair_bonds}")
print(f"thermal antisite fraction per sublattice, isolated antisites: {antisite:.2e}")
print(f"mean antisites among 8 neighbours, isolated antisites: {8*antisite:.4f}")
print(f"assumed lowering of straight-cycle saddle: {shift} eV")
print(f"straight-cycle rate factor: {boost:.3f}")
print(f"alpha-vacancy D_A/D_B after that lowering: {shifted:.4f}")
print("success")
```

Output:

```
six-jump paths per vacancy: 96
paths [110], straight [100], bent [100]: 24 24 48
like bonds after 0..6 jumps: [0, 7, 13, 18, 13, 7, 0]
like bonds at the highest saddle (mean of ends): 15.5
sum of squared displacements, own species: 120 a^2
sum of squared displacements, other species: 240 a^2
alpha vacancy, D_A/D_B, equal path rates: 0.500
alpha vacancy, D_A/D_B, straight [100] only: 0.250
alpha vacancy, D_A/D_B, [110] only: 1.000
first-passage D_A/D_B, alpha vacancy, 400 K: 0.4994
lattice parameter: 0.33 nm
temperature: 800 K
kT: 0.06894 eV
like-bond energy u: 0.05 eV
Q_A, Q_B: 0.50, 0.45 eV
attempt frequency: 10 THz
vacancy site fraction, each sublattice: 1e-05
highest saddle, alpha vacancy: 1.225 eV
highest saddle, beta vacancy: 1.275 eV
path rate, alpha vacancy: 9.590e+04 1/s
path rate, beta vacancy: 4.643e+04 1/s
rate ratio y: 0.4842
D_A: 4.111e-14 cm^2/s
D_B: 5.189e-14 cm^2/s
D_A/D_B: 0.7924
check, simple cubic correlation factor: 0.6531
correlation factor, own species: 0.7866
correlation factor, other species: 0.7900
lower limit with correlations: 0.4978
upper limit with correlations: 2.0087
example D_A/D_B with correlations: 0.7913
alpha-vacancy ratio with branching, like bonds capped, 800 K: 0.4863
A displacement sum, branching (like bonds capped)/simple law, alpha vacancy: 0.9232
B displacement sum, branching (like bonds capped)/simple law, alpha vacancy: 0.9492
example D_A/D_B with branching, like bonds capped: 0.7918
like bonds of a separated antisite pair: 16
thermal antisite fraction per sublattice, isolated antisites: 3.02e-03
mean antisites among 8 neighbours, isolated antisites: 0.0242
assumed lowering of straight-cycle saddle: 0.05 eV
straight-cycle rate factor: 2.065
alpha-vacancy D_A/D_B after that lowering: 0.4253
success
```
